# Nitrogen pressure, caps and the stability boundary of implanted gallium nitride: a numerical check

```python
# Result under test: GaN(s) -> Ga(l) + 1/2 N2(g) is blocked only above
#   p_eq = (R T/B) W[(B p0/R T) exp((-2 dG + 2 p0 dv)/(R T))],
# B = b + 2 dv; W = Lambert function; dG = standard decomposition free energy
# per mole GaN; dv = v_Ga - v_GaN; b = N2 covolume in p(V - n b) = n R T;
# p0 = 1 bar. Stored damage energy w per mole replaces dG by dG - w.
# Internal units are SI. Condensed-phase inputs are round model parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw
from pyscf import gto, scf, cc
from pyscf.data import elements

R, k_B, h = const.R, const.k, const.h
p0 = const.bar
T_ref = 1200.0
dH_ref = 130e3
v_GaN, v_Ga, b = 14e-6, 13e-6, 25e-6
dv = v_Ga - v_GaN
B = b + 2 * dv


# Nitrogen molecule: geometry and harmonic frequency from CCSD(T)
def n2_energy(distance):
    mol = gto.M(atom=[["N", (0, 0, 0)], ["N", (0, 0, distance)]],
                basis="cc-pvdz", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    solver = cc.CCSD(mf, frozen=2)
    solver.conv_tol = 1e-10
    solver.conv_tol_normt = 1e-7
    solver.kernel()
    assert mf.converged and solver.converged
    return mf.e_tot + solver.e_corr + solver.ccsd_t()


r_mid = 1.12
offsets = np.array([-0.04, -0.02, 0.0, 0.02, 0.04])
energies = np.array([n2_energy(r_mid + x) for x in offsets])
e_mid = energies[2]
curve = np.poly1d(np.polyfit(offsets, energies - e_mid, 4))
x_min = brentq(curve.deriv(), -0.03, 0.03)
# A point not used in the fit tests the interpolated energy curve.
assert abs(n2_energy(r_mid + 0.01) - e_mid - curve(0.01)) < 1e-6
bond = (r_mid + x_min) * const.angstrom
hartree = const.physical_constants["Hartree energy"][0]
force_const = curve.deriv(2)(x_min) * hartree / const.angstrom**2
m_N = elements.MASSES[7] * const.atomic_mass
m_N2, m_red = 2 * m_N, m_N / 2
omega = np.sqrt(force_const / m_red)
theta_v = const.hbar * omega / k_B
theta_r = const.hbar**2 / (2 * m_red * bond**2 * k_B)


def log_translation(T):
    return np.log((2 * np.pi * m_N2 * k_B * T / h**2)**1.5 * k_B * T / p0)


def n2_enthalpy(T):
    return R * (3.5 * T + theta_v / np.expm1(theta_v / T))


def n2_entropy(T):
    log_q = (log_translation(T) + np.log(T / (2 * theta_r))
             - np.log(-np.expm1(-theta_v / T)))
    return R * log_q + n2_enthalpy(T) / T


# Explicit rotational and vibrational level sums; nuclear spin 1 of 14N gives
# weights 6 and 3, divided by the 9 nuclear spin states.
for T in (1000.0, 1600.0):
    J = np.arange(400)
    weight = np.where(J % 2 == 0, 6, 3) / 9
    q_rot = np.sum(weight * (2*J + 1) * np.exp(-J*(J + 1)*theta_r/T))
    q_vib = np.sum(np.exp(-np.arange(100) * theta_v / T))
    mu_sum = -R * T * (log_translation(T) + np.log(q_rot * q_vib))
    mu_formula = n2_enthalpy(T) - T * n2_entropy(T)
    # The classical rotor omits a relative correction of order theta_r/(3T).
    assert abs(mu_sum - mu_formula) < 2e-3 * R * T


def dH(T):
    return (dH_ref + (n2_enthalpy(T) - n2_enthalpy(T_ref)) / 2
            - 3 * R * (T - T_ref))


def dS(T):
    return n2_entropy(T) / 2 - 3 * R * np.log(T / T_ref)


def dG(T):
    return dH(T) - T * dS(T)


for T in (1000.0, 1800.0):
    integral = quad(lambda x: dH(x) / x**2, T_ref, T, epsabs=1e-11)[0]
    assert abs(dG(T) - T * (dG(T_ref) / T_ref - integral)) < 1e-3


def boundary(T, w=0.0):
    exponent = (-2 * (dG(T) - w) + 2 * p0 * dv) / (R * T)
    argument = B * p0 / (R * T) * np.exp(exponent)
    return R * T / B * lambertw(argument).real


# Rigid vessel with initial free volume 1 m^3; extent is moles decomposed.
def helmholtz(extent, T, w=0.0, n_start=0.0, n_inert=0.0):
    n = n_start + extent / 2
    free = 1 - extent * dv - (n + n_inert) * b
    value = extent * (dG(T) - w - p0 * dv) / (R * T)
    for amount in (n, n_inert):
        if amount > 0:
            value += amount * (np.log(amount * R * T / (free * p0)) - 1)
    return value


def sealed_vessel(T, w=0.0):
    limit = 2 / B
    result = minimize_scalar(
        lambda u: helmholtz(np.exp(u), T, w), method="bounded",
        bounds=(np.log(limit * 1e-9), np.log(limit * (1 - 1e-9))),
        options={"xatol": 1e-10, "maxiter": 1000})
    assert result.success
    extent = np.exp(result.x)
    n = extent / 2
    pressure = n * R * T / (1 - extent * dv - n * b)
    return pressure, extent


damage = 5e3
for T in (1000.0, 1300.0, 1600.0, 1800.0):
    for w in (0.0, damage):
        p_min, _ = sealed_vessel(T, w)
        assert abs(p_min / boundary(T, w) - 1) < 1e-5

# Direction of reaction for nitrogen below/above the boundary, and inert gas.
T_anneal = 1600.0
p_anneal = boundary(T_anneal)


def amount_at(p):
    return p / (R * T_anneal + b * p)


def initial_change(n_start, n_inert):
    small = 1e-4 * (n_start + n_inert)
    return (helmholtz(small, T_anneal, 0.0, n_start, n_inert)
            - helmholtz(0.0, T_anneal, 0.0, n_start, n_inert))


assert initial_change(amount_at(0.9 * p_anneal), 0.0) < 0
assert initial_change(amount_at(1.1 * p_anneal), 0.0) > 0
assert initial_change(0.0, amount_at(2 * p_anneal)) < 0


def volume_change(T, p):
    return dv + (R * T / p + b) / 2


def slope(T):
    p = boundary(T)
    heat = dH(T) + dv * (p - p0) + b * p / 2
    return heat / (T * volume_change(T, p))


for T in (1100.0, 1600.0):
    numeric = (boundary(T + 0.05) - boundary(T - 0.05)) / 0.1
    assert abs(numeric / slope(T) - 1) < 1e-5


def gallium_activity(T, p):
    reaction = (dG(T) + dv * (p - p0)
                + (R * T * np.log(p / p0) + b * p) / 2)
    return np.exp(-reaction / (R * T))


p_high = 1e4 * const.bar
p_vessel, extent_vessel = sealed_vessel(T_anneal)
work = quad(lambda p: volume_change(T_anneal, p), p_vessel, p_high)[0]
activity = gallium_activity(T_anneal, p_high)
assert abs(activity / np.exp(-work / (R * T_anneal)) - 1) < 1e-5
assert activity < 1


def temperature_limit(p, w=0.0):
    return brentq(lambda T: np.log(boundary(T, w) / p), 700, 2300)


T_one = temperature_limit(p0)
T_damaged = temperature_limit(p0, damage)
shift_estimate = -damage / dS(T_one)
assert abs((T_damaged - T_one) / shift_estimate - 1) < 0.02

gap = 10e-9
loss = 2 * v_GaN * gap / (R * T_anneal / p_anneal + B)
assert abs(loss / (gap * extent_vessel * v_GaN) - 1) < 1e-5

print("N2 level of theory: frozen-core CCSD(T)/cc-pVDZ")
print(f"N2 bond length: {bond/const.angstrom:.4f} angstrom")
print(f"N2 harmonic wavenumber: {omega/(2*np.pi*const.c*100):.1f} cm^-1")
print(f"N2 rotational temperature: {theta_r:.3f} K")
print(f"N2 vibrational temperature: {theta_v:.1f} K")
print(f"Reference temperature: {T_ref:.0f} K")
print(f"Model decomposition enthalpy there: {dH_ref/1e3:.0f} kJ/mol")
print(f"Model GaN molar volume: {v_GaN*1e6:.0f} cm^3/mol")
print(f"Model liquid Ga molar volume: {v_Ga*1e6:.0f} cm^3/mol")
print(f"Model N2 covolume b: {b*1e6:.0f} cm^3/mol")
print(f"Combined volume B: {B*1e6:.0f} cm^3/mol")
print("T [K], dG [kJ/mol], ideal p_eq [bar], p_eq [bar]")
for T in range(1000, 1801, 100):
    ideal = np.exp(-2 * dG(T) / (R * T))
    print(f"{T:4d} {dG(T)/1e3:9.2f} {ideal:12.4g} {boundary(T)/p0:12.4g}")
for p_bar in (1, 100, 10000):
    T_limit = temperature_limit(p_bar * p0)
    print(f"Temperature limit at {p_bar} bar N2: {T_limit:.1f} K "
          f"= {T_limit-const.zero_Celsius:.0f} deg C")
print(f"Anneal temperature: {T_anneal:.0f} K "
      f"= {T_anneal-const.zero_Celsius:.0f} deg C")
print(f"Anneal dH: {dH(T_anneal)/1e3:.2f} kJ/mol")
print(f"Anneal dS: {dS(T_anneal):.2f} J/(mol K)")
print(f"Anneal half N2 entropy: {n2_entropy(T_anneal)/2:.2f} J/(mol K)")
print(f"Anneal T*dS: {T_anneal*dS(T_anneal)/1e3:.2f} kJ/mol")
print(f"Anneal p_eq: {p_anneal/p0:.0f} bar = {p_anneal/1e6:.0f} MPa")
print(f"Anneal boundary slope: {slope(T_anneal)/p0:.2f} bar/K")
for change in (-10e3, 10e3):
    p_changed = boundary(T_anneal, -change)
    T_changed = temperature_limit(p0, -change)
    print(f"Enthalpy changed by {change/1e3:+.0f} kJ/mol: anneal p_eq "
          f"{p_changed/p0:.0f} bar, 1 bar limit {T_changed:.1f} K")
print(f"Ga activity at anneal T and {p_high/p0:.0f} bar: {activity:.3f}")
print(f"Stored damage energy: {damage/1e3:.0f} kJ/mol")
print(f"Damaged GaN anneal p_eq: {boundary(T_anneal, damage)/p0:.0f} bar")
print(f"Damaged GaN 1 bar limit: {T_damaged:.1f} K")
print(f"Damage shift of 1 bar limit: {T_damaged-T_one:.1f} K")
print(f"Estimated shift -w/dS: {shift_estimate:.1f} K")
print(f"Initially empty gap under rigid cap: {gap*1e9:.0f} nm")
print(f"GaN consumed to fill gap at anneal: {loss*1e9:.2f} nm")
print(f"Cap pressure difference with 1 bar outside: "
      f"{(p_anneal-p0)/p0:.0f} bar")
print("checks complete")
```

Output:

```
N2 level of theory: frozen-core CCSD(T)/cc-pVDZ
N2 bond length: 1.1189 angstrom
N2 harmonic wavenumber: 2338.6 cm^-1
N2 rotational temperature: 2.766 K
N2 vibrational temperature: 3364.8 K
Reference temperature: 1200 K
Model decomposition enthalpy there: 130 kJ/mol
Model GaN molar volume: 14 cm^3/mol
Model liquid Ga molar volume: 13 cm^3/mol
Model N2 covolume b: 25 cm^3/mol
Combined volume B: 23 cm^3/mol
T [K], dG [kJ/mol], ideal p_eq [bar], p_eq [bar]
1000     12.93      0.04456      0.04456
1100      1.10       0.7863       0.7861
1200    -10.66        8.468        8.451
1300    -22.35        62.47        61.66
1400    -33.97        342.8        321.7
1500    -45.55         1486         1193
1600    -57.07         5321         3109
1700    -68.54    1.629e+04         6068
1800    -79.97    4.378e+04         9764
Temperature limit at 1 bar N2: 1109.3 K = 836 deg C
Temperature limit at 100 bar N2: 1327.3 K = 1054 deg C
Temperature limit at 10000 bar N2: 1805.9 K = 1533 deg C
Anneal temperature: 1600 K = 1327 deg C
Anneal dH: 126.89 kJ/mol
Anneal dS: 114.97 J/(mol K)
Anneal half N2 entropy: 122.15 J/(mol K)
Anneal T*dS: 183.95 kJ/mol
Anneal p_eq: 3109 bar = 311 MPa
Anneal boundary slope: 24.79 bar/K
Enthalpy changed by -10 kJ/mol: anneal p_eq 7060 bar, 1 bar limit 1024.7 K
Enthalpy changed by +10 kJ/mol: anneal p_eq 996 bar, 1 bar limit 1194.4 K
Ga activity at anneal T and 10000 bar: 0.307
Stored damage energy: 5 kJ/mol
Damaged GaN anneal p_eq: 4865 bar
Damaged GaN 1 bar limit: 1067.0 K
Damage shift of 1 bar limit: -42.4 K
Estimated shift -w/dS: -42.4 K
Initially empty gap under rigid cap: 10 nm
GaN consumed to fill gap at anneal: 4.26 nm
Cap pressure difference with 1 bar outside: 3108 bar
checks complete
```
